# Non-Quasi-Static Input Resistance of a Saturated Long-Channel Field-Effect Transistor: a program that tests the result

```python
"""
Test of the low-frequency input impedance of a saturated long-channel FET:
    Z = 1/(j omega Cgs) + 1/(5 gm) + O(omega).
gm: transconductance; Cgs: gate-source capacitance; omega: angular frequency.
Scaled variables: y = distance from drain / gate length (source at y=1),
u = local overdrive / source overdrive, p = j omega L^2/(mobility*overdrive).
Scaled currents are in gm*overdrive and scaled impedances in 1/gm.
beta = overdrive/(gate length * saturation velocity / mobility).
mobility_power = a in a mobility proportional to u^a.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar


def channel_response(p, beta=0.0, mobility_power=0.0, cells=2000):
    """Gate and drain currents per source overdrive, from finite volumes."""
    assert beta == 0 or mobility_power == 0
    y = np.linspace(0.0, 1.0, cells + 1)**2
    gap = np.diff(y)
    power = 2.0 + mobility_power
    if beta == 0:
        dc_current = 1.0 / power
        u = y**(1.0 / power)
    else:
        source_part = (np.sqrt(1 + 2*beta) - 1) / beta
        dc_current = source_part**2 / 2
        u = source_part*np.sqrt(y) + beta*dc_current

    def flux(upstream, downstream):
        drop = upstream**power - downstream**power
        return drop / power / (gap + beta*(upstream - downstream))

    assert np.allclose(flux(u[1:], u[:-1]), dc_current, rtol=1e-8)
    step = 1e-30
    up = np.imag(flux(u[1:] + 1j*step, u[:-1])) / step
    down = np.imag(flux(u[1:], u[:-1] + 1j*step)) / step
    volume = np.zeros(cells + 1)
    volume[:-1] += gap / 2
    volume[1:] += gap / 2

    # Unknown nodes run from the drain to the last node before the source.
    band = np.zeros((3, cells), dtype=complex)
    band[1] = p*volume[:-1] - down
    band[1, 1:] += up[:-1]
    band[0, 1:] = -up[:-1]
    band[2, :-1] = down[:-1]
    right = np.zeros(cells, dtype=complex)
    right[-1] = up[-1]
    if beta == 0:
        band[1, 0] = 1.0
        band[0, 1] = 0.0
    else:
        band[1, 0] += 1.0 / beta
    change = np.append(solve_banded((1, 1), band, right), 1.0)
    gate = p*np.sum(volume*change)
    if beta == 0:
        drain = up[0]*change[1] + down[0]*change[0]
    else:
        drain = change[0] / beta
    return gate, drain


def bessel_impedance(p):
    """Closed-form impedance in units of 1/gm."""
    root = mp.sqrt(p)
    z = 4*root/3
    scale = mp.gamma(mp.mpf(5)/3) / (z/2)**(mp.mpf(2)/3)
    value = scale*mp.besseli(mp.mpf(2)/3, z)
    slope = scale*root*mp.besseli(-mp.mpf(1)/3, z)
    return value / (slope - 1)


# Symbolic series from repeated integration of the linearized equation.
ys, ps = sp.symbols("y p", positive=True)
term = ys
solution = ys
for order in range(5):
    once = sp.integrate(sp.expand(term/sp.sqrt(ys)), ys)
    term = ps*sp.integrate(once, ys)
    solution += term
value = sp.expand(solution.subs(ys, 1))
slope = sp.expand(sp.diff(solution, ys).subs(ys, 1))
reduced = sp.expand((slope - 1)/ps)
series = sp.series(value/reduced, ps, 0, 4).removeO()
coef = [sp.expand(series).coeff(ps, k) for k in range(4)]
assert coef[:3] == [sp.Rational(3, 2), sp.Rational(1, 5),
                    -sp.Rational(1, 225)]

# The closed form, the series and the finite-volume channel must agree.
mp.mp.dps = 40
assert abs(mp.re(bessel_impedance(mp.mpc(0, "0.001"))) - 0.2) < 1e-8
for scaled_frequency in (0.1, 1.0, 5.0):
    p_test = 1j*scaled_frequency
    gate, drain = channel_response(p_test)
    closed = complex(bessel_impedance(mp.mpc(0, scaled_frequency)))
    assert abs(1/gate/closed - 1) < 1e-4

p_small = 0.02j
gate, drain = channel_response(p_small)
fv_resistance = (1/gate).real
fv_capacitance = (gate/p_small).real
fv_delay = -np.angle(drain)/abs(p_small)
fv_source_factor = (1 + drain/gate).real
assert abs(fv_resistance - 1/5) < 1e-4
assert abs(fv_capacitance - 2/3) < 1e-4
assert abs(fv_delay - 4/15) < 1e-4
assert abs(fv_source_factor - 4/5) < 1e-4

# Density-dependent mobility, including a case far from constant mobility.
for a_test in (0.3, 1.0):
    gate_a, drain_a = channel_response(p_small, mobility_power=a_test)
    predicted = (2 + a_test)/(2*(5 + 2*a_test))
    assert abs((1/gate_a).real - predicted) < 2e-4

# Example inputs, in SI units; material values are rough typical ones.
length, width, barrier = 20e-6, 100e-6, 20e-9
mobility, overdrive, permittivity = 0.15, 2.0, 9.0
temperature, frequency, drain_voltage = 300.0, 20e6, 4.0
saturation_velocity, mass_ratio = 1.5e5, 0.20
cap_area = permittivity*const.epsilon_0/barrier
gm = mobility*width*cap_area*overdrive/length
cgs = 2*width*length*cap_area/3
resistance = 1/(5*gm)
tau = length**2/(mobility*overdrive)
omega = 2*np.pi*frequency
scaled_frequency = omega*tau
full = complex(bessel_impedance(mp.mpc(0, scaled_frequency)))/gm
second_order = (0.2 - float(coef[3])*scaled_frequency**2)/gm
assert abs(full.real/second_order - 1) < 1e-4
transit_frequency = gm/(2*np.pi*cgs)
sheet_density = cap_area*overdrive/const.e
dc_current = gm*overdrive/2

# Velocity saturation in the same small-signal problem.
beta = overdrive*mobility/(length*saturation_velocity)
gate_v, drain_v = channel_response(p_small, beta=beta)
gate_fine, drain_fine = channel_response(p_small, beta=beta, cells=4000)
velocity_resistance = (1/gate_fine).real
assert abs((1/gate_v).real/velocity_resistance - 1) < 1e-3


def maximum_current(source):
    def negative(drain_end):
        drop = source - drain_end
        return -(source**2 - drain_end**2)/2/(1 + beta*drop)
    found = minimize_scalar(negative, bounds=(0, source), method="bounded",
                            options={"xatol": 1e-10})
    return -found.fun


dc_gm = (maximum_current(1.001) - maximum_current(0.999))/0.002
_, drain_static = channel_response(1e-6j, beta=beta)
velocity_gm = drain_static.real
assert abs(velocity_gm/dc_gm - 1) < 1e-4

# Sizes of other neglected effects, from rough assumed inputs.
mobility_power = 0.3
power_product = (2 + mobility_power)/(2*(5 + 2*mobility_power))
contact, sheet_resistance, access_length = 0.5e-3, 400.0, 1e-6
source_resistance = (contact + sheet_resistance*access_length)/width
metal_sheet = 0.05
metal_resistance = metal_sheet*width/length
quantum_cap = const.e**2*mass_ratio*const.m_e/(np.pi*const.hbar**2)
thermal_voltage = const.k*temperature/const.e
leakage = 10e-9
leak_conductance = leakage/thermal_voltage
channel_conductance = (1/full).real
edge_field = (drain_voltage - overdrive)/barrier
heat_conductivity = 350.0
heat_radius = np.sqrt(width*length/np.pi)
heating = dc_current*drain_voltage/(4*heat_conductivity*heat_radius)
hot_temperature, mobility_exponent = 423.0, 1.8
hot_factor = (hot_temperature/temperature)**mobility_exponent

print(f"gate length = {length*1e6:.1f} um; width = {width*1e6:.1f} um")
print(f"barrier thickness = {barrier*1e9:.1f} nm")
print(f"relative permittivity = {permittivity:.1f}")
print(f"mobility = {mobility*1e4:.0f} cm2/Vs")
print(f"source overdrive = {overdrive:.2f} V")
print(f"drain-source voltage = {drain_voltage:.2f} V")
print(f"temperature = {temperature:.0f} K")
print(f"gate capacitance per area = {cap_area*100:.4f} uF/cm2")
print(f"source sheet density = {sheet_density*1e-4:.3e} cm^-2")
print(f"dc drain current = {dc_current*1e3:.3f} mA")
print(f"transconductance gm = {gm*1e3:.3f} mS")
print(f"gate-source capacitance = {cgs*1e12:.3f} pF")
print(f"input resistance 1/(5 gm) = {resistance:.2f} ohm")
print(f"time scale tau = {tau*1e9:.4f} ns")
print(f"drain-current delay 4 tau/15 = {4*tau/15*1e9:.4f} ns")
print(f"gm/(2 pi Cgs) = {transit_frequency/1e6:.1f} MHz")
print(f"example frequency = {frequency/1e6:.1f} MHz")
print(f"omega tau = {scaled_frequency:.4f} (no unit)")
print(f"full input resistance = {full.real:.4f} ohm")
print(f"full input reactance = {full.imag:.3f} ohm")
print(f"capacitor reactance = {-1/(omega*cgs):.3f} ohm")
print("coefficients of gm Z, powers p^-1 to p^2 =",
      ", ".join(str(c) for c in coef), "(no unit)")
print(f"finite-volume gm R = {fv_resistance:.6f} (no unit)")
print(f"finite-volume Cgs/(W L C) = {fv_capacitance:.6f} (no unit)")
print(f"finite-volume delay/tau = {fv_delay:.6f} (no unit)")
print(f"finite-volume Rs factor = {fv_source_factor:.6f} (no unit)")
print(f"rough saturation velocity = {saturation_velocity*100:.2e} cm/s")
print(f"velocity parameter beta = {beta:.4f} (no unit)")
print(f"velocity-limited gm / ideal gm = {velocity_gm:.4f} (no unit)")
print(f"velocity-limited R = {velocity_resistance/gm:.2f} ohm")
print(f"velocity-limited gm R = {velocity_gm*velocity_resistance:.4f}"
      " (no unit)")
print(f"assumed mobility power a = {mobility_power:.2f} (no unit)")
print(f"gm R for that mobility = {power_product:.4f} (no unit)")
print(f"rough contact resistance = {contact*1e3:.2f} ohm mm")
print(f"rough access sheet resistance = {sheet_resistance:.0f} ohm/square")
print(f"access length = {access_length*1e6:.1f} um")
print(f"source access resistance Rs = {source_resistance:.2f} ohm")
print(f"its input contribution 4Rs/5 = {0.8*source_resistance:.2f} ohm")
print(f"rough gate-metal sheet resistance = {metal_sheet:.3f} ohm/square")
print(f"gate-metal end-to-end resistance = {metal_resistance:.3f} ohm")
print(f"rough electron mass = {mass_ratio:.2f} electron masses")
print(f"C/quantum capacitance = {cap_area/quantum_cap:.4f} (no unit)")
print(f"thermal voltage/overdrive = {thermal_voltage/overdrive:.4f}"
      " (no unit)")
print(f"barrier/gate length = {barrier/length:.4f} (no unit)")
print(f"assumed gate leakage = {leakage*1e9:.1f} nA")
print(f"leakage conductance scale = {leak_conductance*1e6:.3f} uS")
print(f"channel input conductance = {channel_conductance*1e6:.3f} uS")
print(f"drain-edge field scale = {edge_field/1e8:.2f} MV/cm")
print(f"rough substrate heat conductivity = {heat_conductivity:.0f} W/(m K)")
print(f"self-heating scale = {heating:.2f} K")
print(f"hot operation temperature = {hot_temperature:.0f} K")
print(f"rough mobility temperature exponent = {mobility_exponent:.1f}"
      " (no unit)")
print(f"hot input resistance = {resistance*hot_factor:.2f} ohm")
print("all assertions hold")
```

Output:

```
gate length = 20.0 um; width = 100.0 um
barrier thickness = 20.0 nm
relative permittivity = 9.0
mobility = 1500 cm2/Vs
source overdrive = 2.00 V
drain-source voltage = 4.00 V
temperature = 300 K
gate capacitance per area = 0.3984 uF/cm2
source sheet density = 4.974e+12 cm^-2
dc drain current = 5.977 mA
transconductance gm = 5.977 mS
gate-source capacitance = 5.313 pF
input resistance 1/(5 gm) = 33.46 ohm
time scale tau = 1.3333 ns
drain-current delay 4 tau/15 = 0.3556 ns
gm/(2 pi Cgs) = 179.0 MHz
example frequency = 20.0 MHz
omega tau = 0.1676 (no unit)
full input resistance = 33.4634 ohm
full input reactance = -1498.050 ohm
capacitor reactance = -1497.925 ohm
coefficients of gm Z, powers p^-1 to p^2 = 3/2, 1/5, -1/225, 1/8250 (no unit)
finite-volume gm R = 0.200000 (no unit)
finite-volume Cgs/(W L C) = 0.666661 (no unit)
finite-volume delay/tau = 0.266666 (no unit)
finite-volume Rs factor = 0.800000 (no unit)
rough saturation velocity = 1.50e+07 cm/s
velocity parameter beta = 0.1000 (no unit)
velocity-limited gm / ideal gm = 0.8713 (no unit)
velocity-limited R = 38.37 ohm
velocity-limited gm R = 0.1998 (no unit)
assumed mobility power a = 0.30 (no unit)
gm R for that mobility = 0.2054 (no unit)
rough contact resistance = 0.50 ohm mm
rough access sheet resistance = 400 ohm/square
access length = 1.0 um
source access resistance Rs = 9.00 ohm
its input contribution 4Rs/5 = 7.20 ohm
rough gate-metal sheet resistance = 0.050 ohm/square
gate-metal end-to-end resistance = 0.250 ohm
rough electron mass = 0.20 electron masses
C/quantum capacitance = 0.0298 (no unit)
thermal voltage/overdrive = 0.0129 (no unit)
barrier/gate length = 0.0010 (no unit)
assumed gate leakage = 10.0 nA
leakage conductance scale = 0.387 uS
channel input conductance = 14.904 uS
drain-edge field scale = 1.00 MV/cm
rough substrate heat conductivity = 350 W/(m K)
self-heating scale = 0.68 K
hot operation temperature = 423 K
rough mobility temperature exponent = 1.8 (no unit)
hot input resistance = 62.11 ohm
all assertions hold
```
